Dear colleague,

A thin germanium layer in your silicon well adds a complex number to the valley coupling. For an envelope that varies slowly, in a sense made precise in section 5, its phase is set by the depth of the layer, and its modulus by the strength of the layer, its spread and the electron density at its position:

δΔ ≈ S |ψ(zₛ)|² exp(−2ik₀zₛ) exp(−2k₀²s²).   (1)

Here zₛ is the depth of the layer's centre, s is its standard deviation, S is the integral of its potential energy over z, ψ is the envelope of the electron and ±k₀ are the positions of the two valleys. Below I derive (1), its first corrections and the way it interferes with the coupling from the interface.

1. PREMISES AND CONVENTIONS

(a) The z axis is normal to the well. The top interface lies at z = 0, and z grows downwards into the silicon.

(b) The electron is described by two valley states,

⟨r|+⟩ = Φ(x,y) ψ(z) exp(+ik₀z),
⟨r|−⟩ = Φ(x,y) ψ(z) exp(−ik₀z).

The lateral function Φ and the envelope ψ are each normalised, and ψ is real and the same for both valleys. The lattice-periodic Bloch factors are replaced by one. The two states count as orthonormal, and all other states are left out.

(c) The layer is uniform in x and y. Its potential energy is

U(z) = S g(z − zₛ), with g(ζ) = exp(−ζ²/2s²) / (√(2π) s).

Since g integrates to one, S is the integral of U. It has the dimension of energy times length. I take S > 0, a repulsive layer; for S < 0 the phase of δΔ changes by π.

(d) The envelope is held fixed when the layer is added or moved. The quantity δΔ is therefore the direct coupling by U at a given ψ.

(e) Without the layer, both valley states have energy E₀, and they are coupled by Δᵢ = |Δᵢ| exp(iφ). I call this the interface term.

The sign convention for the phase follows from defining the coupling as Δ = ⟨+|H|−⟩. With the opposite order, every Δ below would be replaced by its complex conjugate, and the splitting would stay the same.

2. FROM COUPLING TO SPLITTING

The layer enters the two-state problem in two places. On the diagonal, the plane-wave factors cancel, because exp(−ik₀z) exp(+ik₀z) = 1. Writing ρ(z) = ψ(z)², both valleys are shifted by the same energy,

⟨+|U|+⟩ = ⟨−|U|−⟩ = ∫ ρ(z) U(z) dz.

Let E be E₀ plus this shift. Off the diagonal, the layer adds δΔ = ⟨+|U|−⟩. The Hamiltonian is then

H = [ E , Δ ; Δ* , E ], with Δ = Δᵢ + δΔ.

Its eigenvalues λ obey (E − λ)² − |Δ|² = 0, so λ = E ± |Δ|. The valley splitting is

E_v = 2|Δᵢ + δΔ|.   (2)

The common shift has dropped out. What you measure as a splitting depends on the modulus of a sum of two complex numbers, so their relative phase matters.

3. THE MATRIX ELEMENT OF THE LAYER

In ⟨+|U|−⟩ the bra contributes exp(−ik₀z) and the ket contributes another exp(−ik₀z). The lateral integral of |Φ|² equals one. Hence

δΔ = ∫ ρ(z) U(z) exp(−2ik₀z) dz.   (3)

This is the Fourier component of the product ρU at wavenumber 2k₀. Insert the Gaussian and set z = zₛ + ζ:

δΔ = S exp(−2ik₀zₛ) ∫ g(ζ) ρ(zₛ + ζ) exp(−2ik₀ζ) dζ.   (4)

The phase factor in front comes from the depth alone. The remaining integral contains the spread and the shape of the envelope.

4. THE GAUSSIAN INTEGRAL

First replace ρ(zₛ + ζ) by ρ(zₛ). The integral that remains is I(q) at q = 2k₀, with

I(q) = ∫ g(ζ) exp(−iqζ) dζ.

Differentiate with respect to q:

dI/dq = −i ∫ ζ g(ζ) exp(−iqζ) dζ.

The Gaussian satisfies ζg = −s² dg/dζ. This gives

dI/dq = i s² ∫ (dg/dζ) exp(−iqζ) dζ.

Integrate by parts. The boundary terms vanish because g vanishes at both ends, and the derivative of the exponential supplies a factor iq:

dI/dq = i s² (iq) I = −q s² I.

With I(0) = 1 the solution is I(q) = exp(−q²s²/2). At q = 2k₀ the exponent is −(2k₀)²s²/2 = −2k₀²s², so

∫ g(ζ) exp(−2ik₀ζ) dζ = exp(−2k₀²s²).   (5)

Putting (5) into (4), with ρ taken at zₛ, gives (1).

The same factor shows what diffusion does. Suppose that U is proportional to the germanium concentration, that the concentration obeys the diffusion equation with constant diffusivity D, and that no germanium is lost. A Gaussian with initial variance s₀² then stays Gaussian, with

s² = s₀² + 2Dt.

Its integral S is unchanged. At fixed zₛ and fixed envelope, the leading coupling falls in the time t by the factor exp(−4k₀²Dt). Diffusion thus weakens the layer's leading contribution to the valley coupling, at fixed zₛ and envelope, while it preserves the integrated potential.

5. WHAT "SLOWLY VARYING" HAS TO MEAN

Replacing ρ(zₛ + ζ) by ρ(zₛ) needs a condition. Expand the density about the centre of the layer:

ρ(zₛ + ζ) = ρ + ρ′ζ + ½ρ″ζ² + remainder,

where ρ, ρ′ and ρ″ on the right are taken at zₛ. The weighted moments follow from (5), because each derivative with respect to k₀ brings down a factor −2iζ. Multiplication by ζ under the integral is therefore the operation (i/2) d/dk₀ on the result. Define the length

b = 2k₀s².

The first derivative gives

∫ ζ g exp(−2ik₀ζ) dζ = (i/2)(−4k₀s²) exp(−2k₀²s²) = −ib exp(−2k₀²s²).

Applying the operation once more gives

∫ ζ² g exp(−2ik₀ζ) dζ = (s² − b²) exp(−2k₀²s²).

Collecting the terms,

δΔ = S exp(−2ik₀zₛ) exp(−2k₀²s²) [ ρ − ibρ′ + ½(s² − b²)ρ″ + … ].   (6)

To see when the first term dominates, let the envelope have a single length scale L, so that ρ(z) = f(z/L)/L. Keep zₛ/L, s and k₀ fixed. Let f be bounded, nonzero at zₛ/L and three times continuously differentiable around that point. Relative to ρ, the second term in (6) then scales as 1/L and the third as 1/L². The Taylor remainder near the layer scales as 1/L³, and the region at distances of order L is suppressed by the Gaussian tail. As L grows, the bracket divided by ρ tends to one. This is the limit in which (1) holds.

Equation (6) also tells you which lengths to compare. The spread s has to be small compared with the scale of the density, and so does b = 2k₀s². The ratio b/s equals 2k₀s, so whenever 2k₀s > 1 the condition on b is the stricter one. The first correction is imaginary relative to the leading term. At first order it turns the phase of δΔ and leaves its modulus unchanged.

6. INTERFERENCE WITH THE INTERFACE TERM

Write the modulus of the leading spike term as

A = S ρ(zₛ) exp(−2k₀²s²).

For S > 0 the phase of the leading term is −2k₀zₛ. The phase of Δᵢ is φ, so the difference of the two phases is φ + 2k₀zₛ. Expanding the squared modulus in (2), with the leading term for δΔ, gives

E_v² = 4 [ |Δᵢ|² + A² + 2|Δᵢ|A cos(φ + 2k₀zₛ) ].   (7)

Moving the layer by π/k₀ raises the argument of the cosine by 2π. The interference therefore repeats with the period

P = π/k₀,   (8)

provided that ρ(zₛ), and with it A, changes little over that distance. A move of P/2 reverses the sign of the cosine. At fixed A the splitting runs between 2||Δᵢ| − A| and 2(|Δᵢ| + A).

7. THE ENVELOPE UNDER THE GATE FIELD

To put a number on ρ(zₛ) I need ψ. Take a field of magnitude F that pulls the electron towards the top interface, an infinite wall at z = 0, and no lower interface. With e the positive elementary charge and m the mass along z, the equation for z > 0 is

−(ħ²/2m) ψ″ + eFz ψ = ε ψ, with ψ(0) = 0.

Define the length ℓ by ℓ³ = ħ²/(2meF), and the variable x = z/ℓ − ε/(eFℓ). The equation becomes d²ψ/dx² = xψ. The solution that decays into the well is the Airy function Ai(x). The wall requires Ai(−ε/(eFℓ)) = 0, so the lowest state belongs to the zero x₁ of Ai nearest the origin, and ε = −x₁eFℓ.

The normalisation follows from

d/dx [ x Ai² − Ai′² ] = Ai² + 2x Ai Ai′ − 2Ai′ (x Ai) = Ai².

Integrating from x₁ to infinity, where Ai and Ai′ vanish, leaves Ai′(x₁)². Therefore

ρ(z) = Ai(x₁ + z/ℓ)² / [ ℓ Ai′(x₁)² ].   (9)

With x₀ = x₁ + zₛ/ℓ and r = Ai′(x₀)/Ai(x₀), the derivatives needed in (6) are

ρ′/ρ = 2r/ℓ and ρ″/ρ = 2(x₀ + r²)/ℓ².

The second follows from Ai″ = x Ai. I enter Δᵢ as a separate parameter.

8. YOUR CASE: A SPIKE 2 nm BELOW THE INTERFACE

The given conditions are zₛ = 2 nm and F = 5 × 10⁶ V/m. The rest are assumed parameters of a model silicon well: k₀ = 9.8 nm⁻¹, m = 0.9 electron masses, s = 0.15 nm, S = 5 meV nm, |Δᵢ| = 0.03 meV and φ = 0. The results are therefore those of the model.

The envelope. The field length is ℓ = 2.04 nm, and x₁ = −2.338. Equation (9) gives a density of ρ(zₛ) = 0.251 nm⁻¹ at the spike.

The spike term. The spread contributes the factor exp(−2k₀²s²) = 0.0133. The leading modulus is

A = 0.0167 meV.

The phase of the leading term is −2k₀zₛ, which is −1.50 rad after whole turns are removed.

The splitting. Equation (7) gives

E_v = 0.0706 meV,

compared with 2|Δᵢ| = 0.0600 meV without the spike. The interference period is P = 0.321 nm. If the spike is moved with A held fixed, the splitting runs between 0.0267 meV and 0.0933 meV. Over one full period starting at your depth, the density (9) changes by the factor 1.10, and A changes by the same factor.

The envelope correction. Here b = 0.441 nm, which is larger than s. I therefore also evaluated the integral in (4) numerically with the density (9), over the range zₛ ± 8s, which lies inside the well. Relative to (1), it multiplies the modulus of δΔ by 1.07 and adds −9.96 degrees to its phase. The first two corrections in (6) reproduce this: they make the bracket, divided by ρ, equal to 1.05 in its real part and −0.181 in its imaginary part, while the numerical integral gives 1.05 and −0.184. With the integral in place of the leading term, the splitting is

E_v = 0.0665 meV.

Further diffusion. Setting exp(−4k₀²Dt) = ½ gives Dt = ln 2/(4k₀²) = 0.00180 nm². That much additional diffusion halves the leading spike term at fixed envelope. 